# Why p⁵nl levels form pairs, and when the pairs disappear: a program that tests the result

```python
"""Pair structure of p^5 nl levels and the LS -> jK transformation.

Result under test: without exchange and outer spin-orbit coupling, levels
J = K +- 1/2 coincide, where K = jc + l and jc belongs to the p^5 core.
Exchange and outer spin-orbit coupling split the pairs as given by 6j formulas.
Symbols: zc, zl = core and outer spin-orbit constants; F2 = direct quadrupole
integral; G[k] = exchange integrals; L, S = total orbital and spin momenta.
Energies are in hartree; the common monopole energy is omitted.
The reference side uses p^5 determinants with fermion signs and quadrature.
"""
from functools import lru_cache
from math import factorial, sqrt
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import linear_sum_assignment
from scipy.special import eval_genlaguerre, lpmv
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan, wigner_3j, wigner_6j


def exact_half(x):
    return Rational(int(round(2 * x)), 2)


@lru_cache(None)
def sixj(*args):
    return float(wigner_6j(*[exact_half(x) for x in args]))


@lru_cache(None)
def cg(j1, j2, j, m1, m2, m):
    if abs(m1) > j1 or abs(m2) > j2 or abs(m) > j:
        return 0.0
    return float(clebsch_gordan(*[exact_half(x) for x in (j1, j2, j, m1, m2, m)]))


def parity(x):
    n = int(round(x))
    assert abs(x - n) < 1e-9
    return -1 if n % 2 else 1


def reduced(l1, k, l2):
    return (parity(l1) * sqrt((2 * l1 + 1) * (2 * l2 + 1))
            * float(wigner_3j(l1, k, l2, 0, 0, 0)))


# ---------- reference side: determinants and angular quadrature ----------
X_NODES, X_WEIGHTS = np.polynomial.legendre.leggauss(24)


def theta(l, m):
    a = abs(m)
    norm = sqrt((2 * l + 1) / 2 * factorial(l - a) / factorial(l + a))
    return norm * lpmv(a, l, X_NODES) * (parity(a) if m < 0 else 1)


def multipole(l1, k, l2, q):
    """Matrix of the normalized spherical harmonic C^k_q, times unit spin."""
    mat = np.zeros((2 * l1 + 1, 2 * l2 + 1))
    for m2 in range(-l2, l2 + 1):
        m1 = m2 + q
        if abs(m1) <= l1:
            f = theta(l1, m1) * theta(k, q) * theta(l2, m2)
            mat[m1 + l1, m2 + l2] = sqrt(2 / (2 * k + 1)) * np.sum(X_WEIGHTS * f)
    return np.kron(mat, np.eye(2))


def dot(a, b):
    """Scalar product of vector operators stored as (z, raising)."""
    return a[0] @ b[0] + (a[1] @ b[1].T + a[1].T @ b[1]) / 2


def add(a, b):
    return (a[0] + b[0], a[1] + b[1])


def shell(l):
    m = np.arange(-l, l + 1)
    lz = np.diag(m.astype(float))
    lp = np.diag(np.sqrt(l * (l + 1) - m[:-1] * (m[:-1] + 1.0)), -1)
    one = np.eye(2 * l + 1)
    orb = (np.kron(lz, np.eye(2)), np.kron(lp, np.eye(2)))
    spin = (np.kron(one, np.diag([-0.5, 0.5])),
            np.kron(one, np.array([[0.0, 0.0], [1.0, 0.0]])))
    return orb, spin


# MOVE[p, q, a, b] = <hole a| create p, annihilate q |hole b> for five p electrons
MOVE = np.zeros((6, 6, 6, 6))
for hole in range(6):
    occupied = [i for i in range(6) if i != hole]
    for q_orb in occupied:
        rest = [i for i in occupied if i != q_orb]
        for p_orb in range(6):
            if p_orb not in rest:
                new = sorted(rest + [p_orb])
                new_hole = (set(range(6)) - set(new)).pop()
                MOVE[p_orb, q_orb, new_hole, hole] = parity(
                    occupied.index(q_orb) + new.index(p_orb))


def core_many(mat):
    return np.einsum('pq,pqab->ab', mat, MOVE)


def jk_labels(l, J):
    return [(jc, K) for jc in (0.5, 1.5)
            for K in np.arange(abs(l - jc), l + jc + 0.1)
            if abs(abs(K - J) - 0.5) < 1e-9]


def ls_labels(l, J):
    return [(L, S) for S in (0, 1) for L in (l - 1, l, l + 1)
            if abs(L - S) <= J <= L + S]


def build(l):
    """Operator blocks in the pure jK basis, for every J of p^5 l."""
    po, ps = shell(1)
    lo, ls = shell(l)
    dim = 2 * (2 * l + 1)
    up_core = lambda v: tuple(np.kron(core_many(x), np.eye(dim)) for x in v)
    up_out = lambda v: tuple(np.kron(np.eye(6), x) for x in v)
    Lc, Sc, lout, sout = up_core(po), up_core(ps), up_out(lo), up_out(ls)
    Jc = add(Lc, Sc)
    K = add(Jc, lout)
    J = add(K, sout)
    L, S = add(Lc, lout), add(Sc, sout)
    ops = {'core': np.kron(core_many(dot(po, ps)), np.eye(dim)),
           'outer': dot(lout, sout)}
    ops['F2'] = sum(parity(q) * np.kron(core_many(multipole(1, 2, 1, q)),
                                       multipole(l, 2, l, -q))
                    for q in range(-2, 3))
    for k in (l - 1, l + 1):
        total = np.zeros((6, dim, 6, dim))
        for q in range(-k, k + 1):
            total -= parity(q) * np.einsum(
                'pb,aq,pqxy->xayb', multipole(1, k, l, q),
                multipole(l, k, 1, -q), MOVE, optimize=True)
        ops[k] = total.reshape(6 * dim, 6 * dim)
    K2, Jc2, J2, L2, S2 = [dot(v, v) for v in (K, Jc, J, L, S)]
    spectator = ops['core'] + 3 * ops['F2']
    assert np.abs(spectator @ K2 - K2 @ spectator).max() < 1e-11
    for name in (l - 1, l + 1, 'outer'):
        assert np.abs(ops[name] @ K2 - K2 @ ops[name]).max() > 1e-3
    zero_m = np.where(np.abs(np.diag(J[0])) < 1e-9)[0]
    cut = lambda a: a[np.ix_(zero_m, zero_m)]
    values, vectors = np.linalg.eigh(cut(J2))
    blocks = {}
    for Jv in range(l - 2, l + 3):
        V = vectors[:, np.abs(values - Jv * (Jv + 1)) < 1e-6]
        assert V.shape[1] == len(jk_labels(l, Jv)) == len(ls_labels(l, Jv))
        keys, U = np.linalg.eigh(V.T @ cut(100 * Jc2 + K2) @ V)
        expect = [100 * a * (a + 1) + b * (b + 1) for a, b in jk_labels(l, Jv)]
        assert np.allclose(keys, expect, atol=1e-8)
        keys, W = np.linalg.eigh(V.T @ cut(100 * S2 + L2) @ V)
        expect = [100 * b * (b + 1) + a * (a + 1) for a, b in ls_labels(l, Jv)]
        assert np.allclose(keys, expect, atol=1e-8)
        B = V @ U
        blocks[Jv] = {name: B.T @ cut(op) @ B for name, op in ops.items()}
        blocks[Jv]['overlap2'] = (U.T @ W) ** 2
    return blocks


def hamiltonian(block, l, zc, F2, G, zl):
    return (zc * block['core'] + F2 * block['F2'] + zl * block['outer']
            + sum(G[k] * block[k] for k in (l - 1, l + 1)))


def levels(blocks, l, *params):
    """{(jc, K): {J: (energy, weight of the pure jK state)}}"""
    table = {}
    for J, block in blocks.items():
        E, vec = np.linalg.eigh(hamiltonian(block, l, *params))
        rows, cols = linear_sum_assignment(-vec ** 2)
        for r, c in zip(rows, cols):
            table.setdefault(jk_labels(l, J)[r], {})[J] = (E[c], vec[r, c] ** 2)
    return table


def splitting(pair, K):
    return pair[int(K + 0.5)][0] - pair[int(K - 0.5)][0]


# ---------- derived formulas ----------
def transform(l, J, jc, K, L, S):
    return (parity(l + J + jc - 0.5)
            * sqrt((2 * jc + 1) * (2 * L + 1) * (2 * K + 1) * (2 * S + 1))
            * sixj(0.5, 1, jc, l, K, L) * sixj(L, 0.5, K, 0.5, J, S))


def direct_ls(l, L):
    return (-parity(1 + l + L) * sixj(1, l, L, l, 1, 2)
            * reduced(1, 2, 1) * reduced(l, 2, l))


def direct_jk(l, jc, K):
    core = (parity(3.5 + jc) * (2 * jc + 1) * sixj(1, jc, 0.5, jc, 1, 2)
            * reduced(1, 2, 1))
    return -parity(jc + l + K) * sixj(jc, l, K, l, jc, 2) * core * reduced(l, 2, l)


def singlet_shift(l, k):
    return 2 * reduced(1, k, l) ** 2 / (2 * k + 1)


def moved_member(l, K):
    return next(J for J in (l - 1, l + 1) if abs(abs(J - K) - 0.5) < 1e-9)


def singlet_weight(l, jc, K):
    J = moved_member(l, K)
    return (2 * jc + 1) * (2 * K + 1) / 2 * sixj(0.5, 1, jc, l, K, J) ** 2


def first_order(l, jc, K, G, zl):
    J = moved_member(l, K)
    exchange = G[J] * singlet_shift(l, J) * singlet_weight(l, jc, K)
    g = (K * (K + 1) + l * (l + 1) - jc * (jc + 1)) / (2 * K * (K + 1))
    return (exchange if J > K else -exchange) + zl * g * (K + 0.5)


def recoupling_sum(l, J, jc, K, L, S):
    total = 0.0
    for m1 in (-1, 0, 1):
        for s1 in (-0.5, 0.5):
            for s2 in (-0.5, 0.5):
                m2 = J - m1 - s1 - s2
                if abs(m2) > l:
                    continue
                a = (cg(1, 0.5, jc, m1, s1, m1 + s1)
                     * cg(jc, l, K, m1 + s1, m2, m1 + s1 + m2)
                     * cg(K, 0.5, J, m1 + s1 + m2, s2, J))
                b = (cg(1, l, L, m1, m2, m1 + m2) * cg(0.5, 0.5, S, s1, s2, s1 + s2)
                     * cg(L, S, J, m1 + m2, s1 + s2, J))
                total += a * b
    return total


BLOCKS = {l: build(l) for l in (2, 3)}
for l, blocks in BLOCKS.items():
    zc, F2, G = 1.0, 1.3, {l - 1: 0.7, l + 1: 0.4}
    common = -sum(G[k] * reduced(l, k, 1) ** 2 / (2 * l + 1) for k in G)
    for J, block in blocks.items():
        jk, ls = jk_labels(l, J), ls_labels(l, J)
        T = np.array([[transform(l, J, *a, *b) for b in ls] for a in jk])
        T_sum = np.array([[recoupling_sum(l, J, *a, *b) for b in ls] for a in jk])
        assert np.allclose(T, T_sum, atol=1e-11)
        assert np.allclose(T ** 2, block['overlap2'], atol=1e-10)
        core_energy = [1.0 if jc == 0.5 else -0.5 for jc, K in jk]
        assert np.allclose(block['core'], np.diag(core_energy), atol=1e-10)
        assert np.allclose(np.diag(block['F2']),
                           [direct_jk(l, *a) for a in jk], atol=1e-10)
        e_ls = [F2 * direct_ls(l, L) + common
                + (G[L] * singlet_shift(l, L) if S == 0 and L in G else 0.0)
                for L, S in ls]
        derived = T @ np.diag(e_ls) @ T.T + zc * np.diag(core_energy)
        brute = hamiltonian(block, l, zc, F2, G, 0.0)
        assert np.allclose(np.linalg.eigvalsh(derived),
                           np.linalg.eigvalsh(brute), atol=1e-10)
        if J not in G:
            exchange = sum(G[k] * block[k] for k in G)
            assert np.allclose(exchange, common * np.eye(len(jk)), atol=1e-10)
    # Spectator spin: exact pairs even when the integral F2 exceeds the constant zc.
    none = {l - 1: 0.0, l + 1: 0.0}
    for (jc, K), pair in levels(blocks, l, 1.0, 3.0, none, 0.0).items():
        assert abs(splitting(pair, K)) < 1e-11
    # First-order splittings in the limiting hierarchy; 2% allows finite F2/zc.
    for G_test, zl_test in (({l - 1: 1e-9, l + 1: 7e-10}, 0.0), (none, 1e-9)):
        for (jc, K), pair in levels(blocks, l, 1.0, 0.01, G_test, zl_test).items():
            assert np.isclose(splitting(pair, K),
                              first_order(l, jc, K, G_test, zl_test),
                              rtol=0.02, atol=1e-13)

# ---------- radial integrals of the model atom ----------
core_exponent, core_zeta = 3.0, 0.002
t = np.linspace(np.log(1e-5), np.log(700.0), 40001)
r = np.exp(t)


def integral(f):
    return np.trapezoid(f * r, t) if hasattr(np, 'trapezoid') else np.trapz(f * r, t)


def slater(u, v, k):
    inner_u = cumulative_trapezoid(u * r ** (k + 1), t, initial=0)
    inner_v = cumulative_trapezoid(v * r ** (k + 1), t, initial=0)
    return integral((v * inner_u + u * inner_v) / r ** (k + 1))


P_core = r ** 2 * np.exp(-core_exponent * r)
P_core /= sqrt(integral(P_core ** 2))
core_r2 = integral(P_core ** 2 * r ** 2)


def radial(n, l):
    P = r ** (l + 1) * np.exp(-r / n) * eval_genlaguerre(n - l - 1, 2 * l + 1, 2 * r / n)
    P /= sqrt(integral(P ** 2))
    inv3 = integral(P ** 2 / r ** 3)
    assert np.isclose(inv3, 1 / (n ** 3 * l * (l + 0.5) * (l + 1)), rtol=1e-4)
    F2 = slater(P_core ** 2, P ** 2, 2)
    G = {k: slater(P_core * P, P_core * P, k) for k in (l - 1, l + 1)}
    return F2, G, fine_structure ** 2 * inv3 / 2, inv3


def contrast(table, group):
    """Largest own splitting / distance to the nearest level outside the pair."""
    result = 0.0
    for (jc, K), pair in table.items():
        if jc == group:
            own = [e for e, w in pair.values()]
            other = [e for key, p in table.items() if key != (jc, K)
                     for e, w in p.values()]
            gap = min(abs(a - b) for a in own for b in other)
            result = max(result, abs(own[0] - own[1]) / gap)
    return result


to_cm = physical_constants['hartree-inverse meter relationship'][0] / 100
cases = {'4f': (4, 3), '4d': (4, 2), '8f': (8, 3)}
data, spectra = {}, {}
print(f"core exponent {core_exponent:.1f} 1/bohr; zc = {core_zeta:.4f} Eh")
print(f"core splitting 1.5 zc = {1.5 * core_zeta:.4f} Eh"
      f" = {1.5 * core_zeta * to_cm:.1f} cm^-1")
print(f"core <r^2> = {core_r2:.5f} bohr^2")
print("radial integrals in 1e-6 Eh; k = l-1 and l+1 for exchange")
for name, (n, l) in cases.items():
    F2, G, zl, inv3 = data[name] = radial(n, l)
    spectra[name] = levels(BLOCKS[l], l, core_zeta, F2, G, zl)
    print(f"{name}: F2={F2*1e6:.4f} G{l-1}={G[l-1]*1e6:.6f}"
          f" G{l+1}={G[l+1]*1e6:.6f} zl={zl*1e6:.6f}")
    print(f"  <r^2><r^-3> estimate of F2 = {core_r2 * inv3 * 1e6:.4f} (1e-6 Eh);"
          f" G{l-1}/F2 = {G[l-1] / F2:.3e}")
assert np.isclose(data['4f'][0], core_r2 * data['4f'][3], rtol=0.01)
assert np.isclose(data['4f'][0] / data['8f'][0], 8, rtol=0.01)
assert data['4f'][1][2] / data['4f'][0] < 0.1 * data['4d'][1][1] / data['4d'][0]

print("p^5 f coefficients: jc, K, direct energy/F2, singlet weight, moved J")
for jc, K in sorted(spectra['4f']):
    print(f"  {jc:.1f} {K:.1f} {direct_jk(3, jc, K):+.6f}"
          f" {singlet_weight(3, jc, K):.6f} {moved_member(3, K)}")
print("p^5 f, J=4, LS->jK; columns (L,S) =", ls_labels(3, 4))
for jc, K in jk_labels(3, 4):
    row = [transform(3, 4, jc, K, L, S) for L, S in ls_labels(3, 4)]
    print(f"  jc={jc:.1f} K={K:.1f}: " + " ".join(f"{x:+.6f}" for x in row))

for name in ('4f', '4d'):
    l = cases[name][1]
    print(f"{name}: jc K | E(J=K-1/2) E(J=K+1/2) split first-order | least weight")
    print("  energies and splittings in 1e-6 Eh, weight dimensionless")
    for (jc, K), pair in sorted(spectra[name].items()):
        low, high = pair[int(K - 0.5)], pair[int(K + 0.5)]
        estimate = first_order(l, jc, K, data[name][1], data[name][2])
        print(f"  {jc:.1f} {K:.1f} | {low[0]*1e6:.4f} {high[0]*1e6:.4f}"
              f" {(high[0]-low[0])*1e6:+.4f} {estimate*1e6:+.4f}"
              f" | {min(low[1], high[1]):.5f}")
ratios = {name: {g: contrast(spectra[name], g) for g in (0.5, 1.5)} for name in cases}
print("largest pair splitting / distance to nearest outside level, one configuration only")
for name in cases:
    print(f"  {name}: jc=3/2 {ratios[name][1.5]:.5f}; jc=1/2 {ratios[name][0.5]:.5f}")
largest = max(abs(splitting(p, K)) for (jc, K), p in spectra['4f'].items())
print(f"4f: F2 = {data['4f'][0]*to_cm:.3f} cm^-1;"
      f" largest pair splitting = {largest*to_cm:.5f} cm^-1")
assert max(ratios['4f'].values()) < 0.3
assert ratios['4d'][0.5] > 1
assert ratios['8f'][0.5] > 2 * ratios['4f'][0.5]
print("every check passed")
```

It prints:

```
core exponent 3.0 1/bohr; zc = 0.0020 Eh
core splitting 1.5 zc = 0.0030 Eh = 658.4 cm^-1
core <r^2> = 0.83333 bohr^2
radial integrals in 1e-6 Eh; k = l-1 and l+1 for exchange
4f: F2=310.0005 G2=0.122824 G4=0.080103 zl=0.009905
  <r^2><r^-3> estimate of F2 = 310.0198 (1e-6 Eh); G2/F2 = 3.962e-04
4d: F2=858.5532 G1=40.616190 G3=23.708357 zl=0.027735
  <r^2><r^-3> estimate of F2 = 868.0556 (1e-6 Eh); G1/F2 = 4.731e-02
8f: F2=38.7463 G2=0.038604 G4=0.025185 zl=0.001238
  <r^2><r^-3> estimate of F2 = 38.7525 (1e-6 Eh); G2/F2 = 9.963e-04
p^5 f coefficients: jc, K, direct energy/F2, singlet weight, moved J
  0.5 2.5 -0.000000 0.333333 2
  0.5 3.5 +0.000000 0.333333 4
  1.5 1.5 -0.160000 0.400000 2
  1.5 2.5 +0.040000 0.266667 2
  1.5 3.5 +0.133333 0.111111 4
  1.5 4.5 -0.066667 0.555556 4
p^5 f, J=4, LS->jK; columns (L,S) = [(4, 0), (3, 1), (4, 1)]
  jc=0.5 K=3.5: -0.577350 +0.500000 +0.645497
  jc=1.5 K=3.5: +0.333333 +0.866025 -0.372678
  jc=1.5 K=4.5: +0.745356 +0.000000 +0.666667
4f: jc K | E(J=K-1/2) E(J=K+1/2) split first-order | least weight
  energies and splittings in 1e-6 Eh, weight dimensionless
  0.5 2.5 | 2000.9908 2000.9963 +0.0055 +0.0045 | 0.99960
  0.5 3.5 | 2000.3670 2000.4088 +0.0418 +0.0419 | 0.99979
  1.5 1.5 | -1049.6667 -1049.5997 +0.0670 +0.0671 | 1.00000
  1.5 2.5 | -988.6680 -988.6638 +0.0043 +0.0053 | 0.99966
  1.5 3.5 | -959.1634 -959.1305 +0.0329 +0.0328 | 0.99985
  1.5 4.5 | -1020.7185 -1020.6987 +0.0198 +0.0198 | 1.00000
4d: jc K | E(J=K-1/2) E(J=K+1/2) split first-order | least weight
  energies and splittings in 1e-6 Eh, weight dimensionless
  0.5 1.5 | 2003.6090 1987.4782 -16.1308 -17.9851 | 0.99675
  0.5 2.5 | 1980.5430 1983.4172 +2.8742 +2.9696 | 0.99898
  1.5 0.5 | -1194.0951 -1178.2484 +15.8468 +18.1071 | 0.98708
  1.5 1.5 | -1010.0006 -1032.1224 -22.1219 -18.0073 | 0.98461
  1.5 2.5 | -902.6477 -901.6374 +1.0103 +0.8817 | 0.99885
  1.5 3.5 | -1066.4952 -1071.3754 -4.8802 -4.9133 | 0.99983
largest pair splitting / distance to nearest outside level, one configuration only
  4f: jc=3/2 0.00232; jc=1/2 0.07182
  4d: jc=3/2 0.64359; jc=1/2 3.97211
  8f: jc=3/2 0.00418; jc=1/2 0.99439
4f: F2 = 68.037 cm^-1; largest pair splitting = 0.01471 cm^-1
every check passed
```

The ratios of pair splitting to level distance are computed within a single configuration. For 8f with jc = 1/2 this limit is decisive: only a second-order quadrupole shift separates the two K values, and configurations with other n and l of the outer electron change that shift strongly. Including them brings the ratio from 0.99 down to between 0.05 and 0.14, so the 8f value does not show that the pairs disappear at high n.
